# Relativity in the ionization energy of gold and the AuH bond length: test program

```python
# Result under test: a nonrelativistic (NR) and a scalar-relativistic (SR)
# 19-electron potential for gold, made by one recipe, give a larger 6s
# ionization energy and a shorter AuH bond (by roughly 0.25 angstrom in HF)
# when relativity is included.
# Symbols: l = angular momentum, delta = fitted strengths of exp(-beta r^2),
# h = one-electron Hamiltonian, X2C = exact two-component decoupling (spin-free).
# Atomic units are used unless a unit is printed.
from math import factorial
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import gamma
from pyscf import gto, scf, mp

EV = sc.value('Hartree energy in eV')
LIGHT = 1 / sc.alpha
Z = 79
BETA = (5.0, 2.0)
CORE_SHELLS = (4, 3, 2, 1)
# each state: 6s up, 6s down, 6p up per m, 5d down per m
STATES = {'5d10': (0, 0, 0, 1), '5d10 6s1': (1, 0, 0, 1),
          '5d10 6p1': (0, 0, 1 / 3, 1), '5d9 6s2': (1, 1, 0, 0.8),
          '5d9': (0, 0, 0, 0.8), '5d10 6s2': (1, 1, 0, 1),
          '5d9 6s1': (1, 0, 0, 0.8)}


def gauss(m, p):
    """Integral of r^m exp(-p r^2) from zero to infinity."""
    return 0.5 * gamma((m + 1) / 2) * p ** (-(m + 1) / 2)


def half_slater(k, m, p, n, q):
    """Part of the Slater integral in which the first radius is larger."""
    a, b, s = (m - k) // 2, (n + k + 1) / 2, p + q
    series = sum(gamma(b + j) / factorial(j) * (p / s) ** j for j in range(a))
    return 0.25 * gamma(a) * p ** (-float(a)) * s ** (-b) * series


def slater(k, m, p, n, q):
    p, q = p[:, None], q[None, :]
    return half_slater(k, m, p, n, q) + half_slater(k, n, q, m, p)


def squared_3j(l, k, l2):
    x, w = np.polynomial.legendre.leggauss(12)
    leg = [np.polynomial.legendre.Legendre.basis(j)(x) for j in (l, k, l2)]
    return 0.5 * np.sum(w * leg[0] * leg[1] * leg[2])


class RadialBasis:
    """Gaussians r^l exp(-a r^2) with one- and two-electron integrals."""

    def __init__(self, exponents):
        self.a = exponents
        self.nl = len(exponents)
        self.norm = [gauss(2 * l + 2, 2 * a) ** -0.5
                     for l, a in enumerate(exponents)]
        self.p = [a[:, None] + a for a in exponents]
        self.nn = [n[:, None] * n for n in self.norm]
        self.x = []
        for l in range(self.nl):
            w, u = eigh(self.nn[l] * gauss(2 * l + 2, self.p[l]))
            self.x.append(u / np.sqrt(w))
        edges = np.cumsum([0] + [len(a) ** 2 for a in exponents])
        self.part = [slice(edges[l], edges[l + 1]) for l in range(self.nl)]
        self.coulomb = np.zeros((edges[-1], edges[-1]))
        self.exchange = np.zeros((edges[-1], edges[-1]))
        for l in range(self.nl):
            for l2 in range(self.nl):
                self.fill_pair(l, l2)

    def fill_pair(self, l, l2):
        block = (self.part[l], self.part[l2])
        n, n2 = len(self.a[l]), len(self.a[l2])
        direct = slater(0, 2 * l + 2, self.p[l].ravel(),
                        2 * l2 + 2, self.p[l2].ravel())
        scale = self.nn[l].ravel()[:, None] * self.nn[l2].ravel()
        self.coulomb[block] = (2 * l2 + 1) * scale * direct
        q = (self.a[l][:, None] + self.a[l2]).ravel()
        nq = (self.norm[l][:, None] * self.norm[l2]).ravel()
        m = l + l2 + 2
        ex = sum(squared_3j(l, k, l2) * slater(k, m, q, m, q)
                 for k in range(abs(l - l2), l + l2 + 1, 2))
        ex = (nq[:, None] * nq * ex).reshape(n, n2, n, n2)
        ex = ex.transpose(0, 2, 1, 3).reshape(n * n, n2 * n2)
        self.exchange[block] = (2 * l2 + 1) * ex

    def orth(self, l, matrix):
        return self.x[l].T @ matrix @ self.x[l]

    def power(self, l, n, beta=0.0):
        """Matrix of r^n exp(-beta r^2)."""
        return self.orth(l, self.nn[l] * gauss(2 * l + 2 + n, self.p[l] + beta))

    def gradient(self, l, s):
        """Matrix of p . r^(-s) p."""
        p, a = self.p[l], self.a[l]
        value = 4 * a[:, None] * a * gauss(2 * l + 4 - s, p)
        if l > 0:
            value = value - 2 * l * p * gauss(2 * l + 2 - s, p)
            value = value + (2 * l * l + l) * gauss(2 * l - s, p)
        return self.orth(l, self.nn[l] * value)

    def screened_start(self, core, repulsion):
        """Starting Fock matrices: core plus a rough electron repulsion."""
        r = np.geomspace(1e-6, 60, 2500)
        weight = r ** 3 * np.log(r[1] / r[0]) * repulsion(r)
        start = []
        for l in range(self.nl):
            f = self.norm[l][:, None] * r ** l * np.exp(-self.a[l][:, None] * r ** 2)
            start.append(core[l] + self.orth(l, (f * weight) @ f.T))
        return start + start


def occupations(state, core_shells):
    s_up, s_down, p_up, d_down = state
    up = ([1, s_up], [1, p_up], [1], [])
    down = ([1, s_down], [1, 0], [d_down], [])
    return [np.array([1.0] * n + list(v)) for spin in (up, down)
            for n, v in zip(core_shells, spin)]


def atom_scf(basis, core, occ, start):
    """Spherical spin-unrestricted HF; blocks ordered by spin, then l."""
    nl, fock, old_f, old_e = basis.nl, start, [], []
    for _ in range(80):
        dens = []
        for f, n in zip(fock, occ):
            c = eigh(f)[1][:, :len(n)]
            dens.append((c * n) @ c.T)
        flat = np.array([np.concatenate(
            [(basis.x[l] @ dens[s * nl + l] @ basis.x[l].T).ravel()
             for l in range(nl)]) for s in (0, 1)]).T
        coul = basis.coulomb @ flat.sum(axis=1)
        exch = basis.exchange @ flat
        new, energy = [], 0.0
        for s in (0, 1):
            for l in range(nl):
                n = len(basis.a[l])
                v = (coul - exch[:, s])[basis.part[l]].reshape(n, n)
                new.append(core[l] + basis.orth(l, v))
                energy += (l + 0.5) * np.sum(dens[s * nl + l] * (core[l] + new[-1]))
        error = np.concatenate([(f @ d - d @ f).ravel() for f, d in zip(new, dens)])
        worst = np.abs(error).max()
        if worst < 1e-5:
            break
        old_f = (old_f + [np.concatenate([f.ravel() for f in new])])[-7:]
        old_e = (old_e + [error])[-7:]
        k = len(old_e)
        e = np.array(old_e)
        lhs = np.ones((k + 1, k + 1))
        lhs[:k, :k] = e @ e.T / (error @ error)
        lhs[k, k] = 0
        mix = np.linalg.lstsq(lhs, np.eye(k + 1)[k], rcond=1e-14)[0][:k]
        total, fock, pos = mix @ np.array(old_f), [], 0
        for f in new:
            fock.append(total[pos:pos + f.size].reshape(f.shape))
            pos += f.size
    return energy, new, worst


def observables(basis, core, shells, start, count):
    """Relative energies, 5s 5p 5d levels and radii, 6s radius, Au+ energy."""
    states = list(STATES.values())[:count]
    e0, ion, worst = atom_scf(basis, core, occupations(states[0], shells), start)
    energies, radius_6s = [], 0.0
    for i, state in enumerate(states[1:]):
        e, f, w = atom_scf(basis, core, occupations(state, shells), ion)
        energies.append(e - e0)
        worst = max(worst, w)
        if i == 0:
            c = eigh(f[0])[1][:, shells[0] + 1]
            radius_6s = np.sqrt(c @ basis.power(0, 2) @ c)
    levels, radii = [], []
    for l in range(3):
        e, c = eigh(ion[l])
        c = c[:, shells[l]]
        levels.append(e[shells[l]])
        radii.append(np.sqrt(c @ basis.power(l, 2) @ c))
    return {'energy': np.array(energies), 'shape': np.array(levels + radii),
            'r6s': radius_6s, 'ion': e0, 'worst': worst}


def x2c_core(basis, l):
    t = basis.gradient(l, 0) / 2
    v = -Z * basis.power(l, -1)
    w = -Z * basis.gradient(l, 1) / (4 * LIGHT ** 2)
    n, one, zero = len(t), np.eye(len(t)), np.zeros_like(t)
    c = eigh(np.block([[v, t], [t, w - t]]),
             np.block([[one, zero], [zero, t / (2 * LIGHT ** 2)]]))[1][:, n:]
    x = np.linalg.solve(c[:n].T, c[n:].T).T
    metric = one + x.T @ t @ x / (2 * LIGHT ** 2)
    val, vec = eigh(metric)
    r = (vec / np.sqrt(val)) @ vec.T
    h = r @ (v + t @ x + x.T @ t - x.T @ t @ x + x.T @ w @ x) @ r
    return (h + h.T) / 2


# ---------- all-electron references ----------
series = 0.02 * 2.4 ** np.arange(24)
full = RadialBasis([series, series[:18], series[1:14], series[2:12]])
core_nr = [full.gradient(l, 0) / 2 - Z * full.power(l, -1) for l in range(4)]
core_sr = [x2c_core(full, l) for l in range(4)]
dirac_1s = LIGHT ** 2 * (np.sqrt(1 - (Z / LIGHT) ** 2) - 1)
x2c_1s = eigh(core_sr[0])[0][0]
assert abs(x2c_1s / dirac_1s - 1) < 1e-3
assert abs(eigh(core_nr[0])[0][0] / (-Z ** 2 / 2) - 1) < 1e-4


def atom_repulsion(r):
    x = r * Z ** (1 / 3) / 0.8853
    phi = 0.35 * np.exp(-0.3 * x) + 0.55 * np.exp(-1.2 * x) + 0.1 * np.exp(-6 * x)
    return (Z - 1) * (1 - phi) / r


reference = {}
for name, core in (('NR', core_nr), ('SR', core_sr)):
    begin = full.screened_start(core, atom_repulsion)
    reference[name] = observables(full, core, CORE_SHELLS, begin, 7)
    assert reference[name]['worst'] < 1e-5

# ---------- paired 19-electron potentials ----------
published = gto.basis.load_ecp('def2-svp', 'Au')
assert published[0] == 60
valence = RadialBasis([series[:9], series[:8], series[2:8]])
fixed, bumps = [], []
for l in range(3):
    h = valence.gradient(l, 0) / 2 - 19 * valence.power(l, -1)
    for channel, groups in published[1]:
        if channel in (-1, l):
            for n, terms in enumerate(groups):
                for term in terms:
                    h = h + term[1] * valence.power(l, n - 2, term[0])
    fixed.append(h)
    bumps.append([valence.power(l, 0, b) for b in BETA])


def pseudo_atom(delta, count):
    core = [fixed[l] + sum(d * b for d, b in zip(delta[2 * l:2 * l + 2], bumps[l]))
            for l in range(3)]
    begin = valence.screened_start(
        core, lambda r: 18 * (1 - np.exp(-(r / 1.2) ** 2)) / r)
    return observables(valence, core, (0, 0, 0), begin, count)


def fit_potential(target):
    def residual(delta):
        got = pseudo_atom(delta, 5)
        return np.concatenate([
            np.array([3, 1, 1, 1]) * (got['energy'] - target['energy'][:4]),
            0.1 * (got['shape'] - target['shape']), 1e-4 * delta])
    delta = np.zeros(6)
    now = residual(delta)
    for _ in range(6):
        jac = np.array([(residual(delta + 0.01 * e) - now) / 0.01
                        for e in np.eye(6)]).T
        step = -np.linalg.lstsq(jac, now, rcond=None)[0]
        for _ in range(7):
            trial = residual(delta + step)
            if np.linalg.norm(trial) < np.linalg.norm(now):
                break
            step = step / 2
        else:
            break
        gain = np.linalg.norm(now) - np.linalg.norm(trial)
        delta, now = delta + step, trial
        if gain < 1e-6:
            break
    return delta


deltas = {name: fit_potential(reference[name]) for name in ('NR', 'SR')}
deltas['published'] = np.zeros(6)
pseudo = {name: pseudo_atom(d, 7) for name, d in deltas.items()}
misfit = {}
for name in ('NR', 'SR'):
    misfit[name] = (pseudo[name]['energy'] - reference[name]['energy']) * EV
    print(f'{name} potential minus all-electron energies (eV):',
          ' '.join(f'{x:.3f}' for x in misfit[name]))
for name in ('NR', 'SR'):
    assert pseudo[name]['worst'] < 1e-5
    assert abs(misfit[name][0]) < 0.05
    assert np.abs(misfit[name]).max() < 0.2
    assert abs(pseudo[name]['r6s'] / reference[name]['r6s'] - 1) < 0.02


# ---------- three-dimensional calculations ----------
def make_ecp(delta):
    channels = [[l, [[[t[0], t[1]] for t in terms] for terms in groups]]
                for l, groups in published[1]]
    for l, groups in channels:
        if 0 <= l < 3:
            groups[2] += [[b, float(d)] for b, d in
                          zip(BETA, delta[2 * l:2 * l + 2])]
    return [60, channels]


gold_basis = [[l, [float(a), 1.0]] for l in range(3) for a in valence.a[l]]
gold_basis.append([3, [0.8, 1.0]])
ecps = {name: make_ecp(d) for name, d in deltas.items()}


def molecule(atoms, name, charge=0, spin=0):
    basis = {'Au': gold_basis}
    if 'H' in atoms:
        basis['H'] = 'def2-tzvp'
    return gto.M(atom=atoms, basis=basis, ecp={'Au': ecps[name]},
                 charge=charge, spin=spin, verbose=0)


def solve(method, mol, eri, dm=None):
    mf = method(mol)
    mf._eri = eri
    mf.conv_tol = 1e-9
    mf.kernel(dm0=dm)
    assert mf.converged
    corr = mp.MP2(mf, frozen=4).kernel(with_t2=False)[0]
    return mf, np.array([mf.e_tot, mf.e_tot + corr])


ionization, eri = {}, None
for name in ecps:
    mol = molecule('Au 0 0 0', name, charge=1)
    if eri is None:
        eri = mol.intor('int2e', aosym='s8')
    ion, e_ion = solve(scf.RHF, mol, eri)
    assert abs(e_ion[0] - pseudo[name]['ion']) < 1e-5
    c = ion.mo_coeff
    guess = np.array([c[:, :n] @ c[:, :n].T for n in (10, 9)])
    neutral, e_atom = solve(scf.UHF, molecule('Au 0 0 0', name, spin=1), eri, guess)
    ionization[name] = (e_ion - e_atom) * EV
    assert abs(ionization[name][0] + pseudo[name]['energy'][0] * EV) < 0.01

distances = np.linspace(1.38, 1.98, 5)
curves, last = {name: [] for name in ecps}, {name: None for name in ecps}
for distance in distances:
    eri = None
    for name in ecps:
        mol = molecule(f'Au 0 0 0; H 0 0 {distance}', name)
        if eri is None:
            eri = mol.intor('int2e', aosym='s8')
        mf, energy = solve(scf.RHF, mol, eri, last[name])
        last[name] = mf.make_rdm1()
        curves[name].append(energy)


def bond_minimum(energy, inverse=False):
    t = 1 / distances if inverse else distances
    mid = t.mean()
    poly = np.polyfit(t - mid, energy - energy.min(), 4)
    found = [z.real for z in np.roots(np.polyder(poly))
             if abs(z.imag) < 1e-8 and t.min() < z.real + mid < t.max()
             and np.polyval(np.polyder(poly, 2), z.real) > 0]
    best = min(found, key=lambda z: np.polyval(poly, z)) + mid
    return 1 / best if inverse else best


bonds, spread = {}, 0.0
for name in ecps:
    curves[name] = np.array(curves[name])
    bonds[name] = np.array([bond_minimum(curves[name][:, i]) for i in (0, 1)])
    other = np.array([bond_minimum(curves[name][:, i], True) for i in (0, 1)])
    spread = max(spread, np.abs(bonds[name] - other).max())
contraction = bonds['NR'] - bonds['SR']

# ---------- numbers for the text ----------
print('energy order above:', ', '.join(list(STATES)[1:]), '(relative to 5d10)')
print(f'hydrogenlike 1s, Z=79: X2C {x2c_1s:.3f}, Dirac {dirac_1s:.3f} hartree')
for l, groups in published[1]:
    text = ', '.join(f'({n - 2}, {t[0]:.5f}, {t[1]:.6f})'
                     for n, terms in enumerate(groups) for t in terms)
    print(f'published channel l={l} (power, exponent, strength), a.u.: {text}')
print('correction exponents beta (bohr^-2):', *BETA)
for name in ('NR', 'SR'):
    for l in range(3):
        d = deltas[name][2 * l:2 * l + 2]
        print(f'{name} delta, l={l} (hartree): {d[0]:.5f} {d[1]:.5f}')
for name in ('NR', 'SR'):
    print(f'{name} all-electron HF ionization energy (eV): '
          f'{-reference[name]["energy"][0] * EV:.3f}')
    print(f'{name} 6s rms radius, all-electron / potential (bohr): '
          f'{reference[name]["r6s"]:.3f} / {pseudo[name]["r6s"]:.3f}')
for name in ecps:
    print(f'{name} potential ionization energy, HF / MP2 (eV): '
          f'{ionization[name][0]:.3f} / {ionization[name][1]:.3f}')
rise = ionization['SR'] - ionization['NR']
print(f'relativistic rise of ionization energy, HF / MP2 (eV): '
      f'{rise[0]:.3f} / {rise[1]:.3f}')
for i, distance in enumerate(distances):
    print(f'AuH R={distance:.2f} angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree):',
          ' '.join(f'{e:.6f}' for n in ('NR', 'SR') for e in curves[n][i]))
for name in ecps:
    print(f'{name} AuH bond length, HF / MP2 (angstrom): '
          f'{bonds[name][0]:.3f} / {bonds[name][1]:.3f}')
print(f'bond contraction, HF / MP2 (angstrom): '
      f'{contraction[0]:.3f} / {contraction[1]:.3f}')
print(f'largest change between interpolations (angstrom): {spread:.4f}')

assert spread < 0.005
assert abs(ionization['SR'][0] - ionization['published'][0]) < 0.15
assert np.abs(bonds['SR'] - bonds['published']).max() < 0.03
assert rise.min() > 0.5
assert abs(contraction[0] - 0.25) < 0.05
assert contraction[1] > 0.1
print('tests ok')
```

Output:

```
NR potential minus all-electron energies (eV): 0.001 -0.005 -0.011 0.013 0.008 -0.006
SR potential minus all-electron energies (eV): 0.001 -0.000 -0.005 0.005 0.018 -0.002
energy order above: 5d10 6s1, 5d10 6p1, 5d9 6s2, 5d9, 5d10 6s2, 5d9 6s1 (relative to 5d10)
hydrogenlike 1s, Z=79: X2C -3434.001, Dirac -3434.587 hartree
published channel l=-1 (power, exponent, strength), a.u.: (0, 4.78982, 30.490089), (0, 2.39491, 5.171074)
published channel l=0 (power, exponent, strength), a.u.: (0, 13.20510, 426.846679), (0, 6.60255, 37.007083), (0, 4.78982, -30.490089), (0, 2.39491, -5.171074)
published channel l=1 (power, exponent, strength), a.u.: (0, 10.45202, 261.199580), (0, 5.22601, 26.962496), (0, 4.78982, -30.490089), (0, 2.39491, -5.171074)
published channel l=2 (power, exponent, strength), a.u.: (0, 7.85110, 124.790666), (0, 3.92555, 16.300726), (0, 4.78982, -30.490089), (0, 2.39491, -5.171074)
correction exponents beta (bohr^-2): 5.0 2.0
NR delta, l=0 (hartree): 23.11524 0.40405
NR delta, l=1 (hartree): 0.37899 1.53479
NR delta, l=2 (hartree): -3.91669 0.21368
SR delta, l=0 (hartree): -5.74174 0.93032
SR delta, l=1 (hartree): -6.29858 0.59824
SR delta, l=2 (hartree): -1.76002 -0.10617
NR all-electron HF ionization energy (eV): 5.930
NR 6s rms radius, all-electron / potential (bohr): 3.977 / 3.974
SR all-electron HF ionization energy (eV): 7.678
SR 6s rms radius, all-electron / potential (bohr): 3.298 / 3.298
NR potential ionization energy, HF / MP2 (eV): 5.929 / 6.768
SR potential ionization energy, HF / MP2 (eV): 7.677 / 8.891
published potential ionization energy, HF / MP2 (eV): 7.613 / 8.803
relativistic rise of ionization energy, HF / MP2 (eV): 1.748 / 2.123
AuH R=1.38 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.006654 -132.321195 -135.844887 -136.197549
AuH R=1.53 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.041818 -132.347864 -135.859711 -136.204514
AuH R=1.68 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.057224 -132.356132 -135.857628 -136.195168
AuH R=1.83 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.060953 -132.354193 -135.847192 -136.178652
AuH R=1.98 angstrom, NR HF, NR MP2, SR HF, SR MP2 (hartree): -132.057888 -132.346727 -135.832979 -136.159671
NR AuH bond length, HF / MP2 (angstrom): 1.825 / 1.714
SR AuH bond length, HF / MP2 (angstrom): 1.576 / 1.503
published AuH bond length, HF / MP2 (angstrom): 1.586 / 1.511
bond contraction, HF / MP2 (angstrom): 0.249 / 0.211
largest change between interpolations (angstrom): 0.0017
tests ok
```
